# Apparent mass gain from reduced air buoyancy in thermogravimetry: a numerical check

```python
"""
Apparent mass gain of a sample heated in air at constant pressure.
Result under test: gain = V*(rho_cold - rho_hot)
                        = (p*M*V/R)*(1/T_cold - 1/T_hot), about 0.9 mg
for V = 1 cm^3, T_cold = 293 K, T_hot = 1273 K.
V: sample volume, p: air pressure, M: molar mass of air, R: gas constant,
rho: air density. The balance itself stays at T_cold.
Independent road: hydrostatic pressure is integrated over a closed surface,
and the reading is the mass of steel weights that gives the same force.
SI units inside the program; masses are printed in mg.
"""
import numpy as np
from scipy.constants import R, g, atm
from scipy.integrate import quad
from scipy.optimize import brentq

MG = 1e6  # mg per kg
T_cold, T_hot = 293.0, 1273.0
volume = 1e-6
# mole fractions and molar masses (kg/mol) of N2, O2, Ar, CO2
fractions = np.array([0.7808, 0.2095, 0.0093, 0.0004])
molar_masses = np.array([28.014, 31.998, 39.948, 44.009]) * 1e-3
M_air = fractions @ molar_masses / fractions.sum()

# rough typical values for a chromia-forming nickel-chromium alloy cube
alloy_density = 8400.0
area = 6e-4
expansion = 1.7e-5            # mean linear expansion, 1/K
k_parabolic = 1e-11 * 100.0   # 1e-11 g^2 cm^-4 s^-1 in kg^2 m^-4 s^-1
hold_time = 3600.0
steel_density = 8000.0
sample_mass = alloy_density * volume


def air_density(temperature, pressure=atm):
    return pressure * M_air / (R * temperature)


# Egg-shaped surface of revolution, r = size*(1 + 0.3*cos(theta))
nodes, weights = np.polynomial.legendre.leggauss(60)
theta = 0.5 * np.pi * (nodes + 1)
weights = 0.5 * np.pi * weights
r = 1 + 0.3 * np.cos(theta)
dr = -0.3 * np.sin(theta)
s, z = r * np.sin(theta), r * np.cos(theta)
ds = dr * np.sin(theta) + r * np.cos(theta)
dz = dr * np.cos(theta) - r * np.sin(theta)
unit_volume = -np.sum(weights * np.pi * s**2 * dz)


def surface_force(body_volume, temperature, pressure=atm):
    """Upward force from the hydrostatic pressure on the closed surface."""
    size = (body_volume / unit_volume) ** (1 / 3)
    local_p = pressure * np.exp(-M_air * g * size * z / (R * temperature))
    return -np.sum(weights * local_p * 2 * np.pi * s * ds) * size**2


def balance_reading(mass, body_volume, temperature):
    """Mass of steel weights in room air that gives the same net force."""
    load = mass * g - surface_force(body_volume, temperature)

    def mismatch(w):
        return w * g - surface_force(w / steel_density, T_cold) - load
    return brentq(mismatch, 0.5 * mass, 2 * mass, xtol=1e-16, rtol=1e-15)


rho_cold, rho_hot = air_density(T_cold), air_density(T_hot)
gain = atm * M_air * volume / R * (1 / T_cold - 1 / T_hot)

# Buoyancy from surface pressure against displaced air
for T in (T_cold, 600.0, T_hot):
    assert np.isclose(surface_force(volume, T), air_density(T) * g * volume,
                      rtol=1e-6)
force_gain = (surface_force(volume, T_cold) - surface_force(volume, T_hot)) / g
assert np.isclose(force_gain, gain, rtol=1e-6)
assert 0.85e-6 < force_gain < 0.95e-6

# Sealed rigid vessel: pressure rises with temperature, buoyancy stays
sealed = surface_force(volume, T_hot, atm * T_hot / T_cold)
sealed_gain = (surface_force(volume, T_cold) - sealed) / g
assert abs(sealed_gain) < 1e-5 * gain

# Reading of a balance calibrated with steel weights in room air
cold_reading = balance_reading(sample_mass, volume, T_cold)
hot_reading = balance_reading(sample_mass, volume, T_hot)
read_gain = hot_reading - cold_reading
calibrated_gain = gain / (1 - rho_cold / steel_density)
assert np.isclose(read_gain, calibrated_gain, rtol=1e-5)

# Temperature at which half of the gain has appeared
T_half = 2 * T_cold * T_hot / (T_cold + T_hot)
T_half_found = brentq(lambda T: (surface_force(volume, T_cold)
                      - surface_force(volume, T)) / g - force_gain / 2,
                      T_cold, T_hot)
assert np.isclose(T_half_found, T_half, rtol=1e-5)

# Thermal expansion of the sample
growth = (1 + expansion * (T_hot - T_cold)) ** 3
expanded_gain = volume * (rho_cold - rho_hot * growth)
expanded_force_gain = (surface_force(volume, T_cold)
                       - surface_force(volume * growth, T_hot)) / g
assert np.isclose(expanded_force_gain, expanded_gain, rtol=1e-6)

# Rate constant extracted from simulated hot readings
oxygen = area * np.sqrt(k_parabolic * hold_time)
times = np.linspace(0.1, 1.0, 10) * hold_time
signal = np.array([balance_reading(
    sample_mass + area * np.sqrt(k_parabolic * t), volume, T_hot)
    - cold_reading for t in times])
k_one_point = (signal[-1] / area) ** 2 / hold_time
bias = (1 + gain / oxygen) ** 2
assert np.isclose(k_one_point / k_parabolic, bias, rtol=1e-3)
slope, intercept = np.polyfit(np.sqrt(times), signal, 1)
k_slope = (slope / area) ** 2
assert np.isclose(k_slope, k_parabolic, rtol=1e-3)
assert np.isclose(intercept, gain, rtol=1e-3)

# Sizes of neglected effects, from rough inputs
vapour_pressure = 0.5 * 2.3e3  # half-saturated room air, Pa
vapour_fraction = vapour_pressure / atm
humid_change = -gain * vapour_fraction * (1 - 18.015e-3 / M_air)
virial_bound = 2e-5            # bound on second virial coefficient, m^3/mol
nonideal = volume * virial_bound * atm / R * (rho_cold / T_cold
                                              + rho_hot / T_hot)
pressure_drop = 2000.0
weather_change = -gain * pressure_drop / atm
draught, viscosity, drag_coefficient = 0.10, 5e-5, 5.0
radius = (3 * volume / (4 * np.pi)) ** (1 / 3)
reynolds = rho_hot * draught * 2 * radius / viscosity
drag_mass = (0.5 * drag_coefficient * rho_hot * draught**2
             * np.pi * radius**2 / g)
oxygen_share = 3 * 15.999 / (3 * 15.999 + 2 * 51.996)
oxide_volume = oxygen / oxygen_share / 5200.0
oxide_buoyancy = rho_hot * oxide_volume
activation, ramp_rate = 2.5e5, 10 / 60
equivalent_time = quad(lambda T: np.exp(-activation / R * (1 / T - 1 / T_hot)),
                       T_cold, T_hot, points=[1000.0])[0] / ramp_rate
ramp_oxygen = area * np.sqrt(k_parabolic * equivalent_time)

print(f"sample volume: {volume*1e6:.1f} cm^3")
print(f"cold and hot temperature: {T_cold:.0f}, {T_hot:.0f} K")
print(f"air pressure: {atm:.0f} Pa")
print(f"molar mass of air: {M_air*1e3:.3f} g/mol")
print(f"air density, cold: {rho_cold:.4f} mg/cm^3")
print(f"air density, hot: {rho_hot:.4f} mg/cm^3")
print(f"buoyancy, cold: {rho_cold*volume*MG:.4f} mg")
print(f"buoyancy, hot: {rho_hot*volume*MG:.4f} mg")
print(f"apparent gain, formula: {gain*MG:.4f} mg")
print(f"apparent gain, surface pressure: {force_gain*MG:.4f} mg")
print(f"gain in sealed vessel, size: {abs(sealed_gain)*MG:.4f} mg")
print(f"half-gain temperature: {T_half:.1f} K")
print(f"midpoint of the ramp: {(T_cold+T_hot)/2:.1f} K")
print(f"rough alloy density: {alloy_density/1000:.1f} g/cm^3")
print(f"sample mass: {sample_mass*1000:.1f} g")
print(f"gain / sample mass: {gain/sample_mass*1e6:.0f} ppm")
print(f"sample area: {area*1e4:.1f} cm^2")
print(f"rough parabolic constant: {k_parabolic/100:.1e} g^2 cm^-4 s^-1")
print(f"hold time: {hold_time:.0f} s")
print(f"true oxygen uptake in hold: {oxygen*MG:.3f} mg")
print(f"reading after hold, cold zero: {signal[-1]*MG:.3f} mg")
print(f"one-point constant: {k_one_point/100:.2e} g^2 cm^-4 s^-1")
print(f"one-point constant / true: {k_one_point/k_parabolic:.2f}")
print(f"slope constant / true: {k_slope/k_parabolic:.4f}")
print(f"intercept of sqrt(t) line: {intercept*MG:.4f} mg")
print("NEGLECTED EFFECTS (change of the reading)")
print(f"rough linear expansion: {expansion:.1e} 1/K")
print(f"volume growth of sample: {(growth-1)*100:.2f} %")
print(f"expansion: {(expanded_gain-gain)*MG:+.4f} mg")
print(f"gain with expansion: {expanded_gain*MG:.4f} mg")
print(f"rough vapour pressure, humid air: {vapour_pressure:.0f} Pa")
print(f"humidity: {humid_change*MG:+.4f} mg")
print(f"rough virial bound: {virial_bound*1e6:.0f} cm^3/mol")
print(f"non-ideal gas, at most: {nonideal*MG:.4f} mg")
print(f"pressure lower by {pressure_drop:.0f} Pa: {weather_change*MG:+.4f} mg")
print(f"steel weight density: {steel_density/1000:.1f} g/cm^3")
print(f"weight calibration: {(calibrated_gain-gain)*MG:+.5f} mg")
print(f"oxide volume, at most: {oxide_buoyancy*MG:.5f} mg")
print(f"rough upward draught: {draught*100:.0f} cm/s")
print(f"rough hot air viscosity: {viscosity:.1e} Pa s")
print(f"Reynolds number: {reynolds:.1f}")
print(f"rough drag coefficient: {drag_coefficient:.0f}")
print(f"upward draught: {-drag_mass*MG:+.3f} mg")
print(f"ramp rate: {ramp_rate*60:.0f} K/min")
print(f"rough activation energy: {activation/1000:.0f} kJ/mol")
print(f"ramp as time at hot end: {equivalent_time:.0f} s")
print(f"real oxygen uptake in ramp: {ramp_oxygen*MG:+.3f} mg")
print("no test failed")
```

Output:

```
sample volume: 1.0 cm^3
cold and hot temperature: 293, 1273 K
air pressure: 101325 Pa
molar mass of air: 28.966 g/mol
air density, cold: 1.2048 mg/cm^3
air density, hot: 0.2773 mg/cm^3
buoyancy, cold: 1.2048 mg
buoyancy, hot: 0.2773 mg
apparent gain, formula: 0.9275 mg
apparent gain, surface pressure: 0.9275 mg
gain in sealed vessel, size: 0.0000 mg
half-gain temperature: 476.4 K
midpoint of the ramp: 783.0 K
rough alloy density: 8.4 g/cm^3
sample mass: 8.4 g
gain / sample mass: 110 ppm
sample area: 6.0 cm^2
rough parabolic constant: 1.0e-11 g^2 cm^-4 s^-1
hold time: 3600 s
true oxygen uptake in hold: 1.138 mg
reading after hold, cold zero: 2.066 mg
one-point constant: 3.29e-11 g^2 cm^-4 s^-1
one-point constant / true: 3.29
slope constant / true: 1.0003
intercept of sqrt(t) line: 0.9276 mg
NEGLECTED EFFECTS (change of the reading)
rough linear expansion: 1.7e-05 1/K
volume growth of sample: 5.08 %
expansion: -0.0141 mg
gain with expansion: 0.9134 mg
rough vapour pressure, humid air: 1150 Pa
humidity: -0.0040 mg
rough virial bound: 20 cm^3/mol
non-ideal gas, at most: 0.0011 mg
pressure lower by 2000 Pa: -0.0183 mg
steel weight density: 8.0 g/cm^3
weight calibration: +0.00014 mg
oxide volume, at most: 0.00019 mg
rough upward draught: 10 cm/s
rough hot air viscosity: 5.0e-05 Pa s
Reynolds number: 6.9
rough drag coefficient: 5
upward draught: -0.085 mg
ramp rate: 10 K/min
rough activation energy: 250 kJ/mol
ramp as time at hot end: 299 s
real oxygen uptake in ramp: +0.328 mg
no test failed
```
